\section*{Screw dislocation as a flux line: transport width and its core condition}

\section{The choice to be made}

A mobility calculation for a crystal with threading screw dislocations must decide whether the twist of the lattice needs a scattering rate of its own, besides the rates for charge, strain and phonons. If it does, a second choice follows: what the electron wave does at the core. The first choice rests on the transport width
\begin{equation}
\sigma_{\rm tr}=\frac{2}{k_\perp}\sin^2\frac{k_zb}{2},
\label{result}
\end{equation}
and the second decides whether this expression applies. Here the line lies along $z$, $b$ is the Burgers length, and $k_z$ and $k_\perp$ are the wavevector components along and across the line. The width is an area per unit length of line, referred to the particle flux normal to it.

\section{Simplest case: a cubic lattice}

Take a simple cubic crystal of spacing $b$ with one orbital per atom and hopping energy $-t$ between neighbours. The dislocation displaces atoms by $u_z=b\phi/2\pi$, where $\phi$ is the angle about the line. The atoms of column $i$ have heights
\[
z_{i,n}=nb+\frac{b\phi_i}{2\pi}.
\]
Suppose that each atom hops to the nearest atom of the adjacent column and that $t$ is unchanged by the small tilt of the bond. This is the first assumption about the material. The crystal repeats along $z$ with period $b$, so we may write the amplitude as $e^{ik_zz_{i,n}}g_i$. Dividing the hopping equation by the phase of the starting atom gives
\begin{equation}
Eg_i=-2t\cos(k_zb)\,g_i-t\sum_j g_j
\exp\left(ik_zb\frac{\phi_j-\phi_i}{2\pi}\right),
\label{hop}
\end{equation}
where $j$ runs over the four adjacent columns and each angle difference is the short one. Around a loop enclosing the line the differences add to $2\pi$, so the phase is $k_zb$. Around any other loop it is zero. Each $k_z$ therefore sees a square lattice with one plaquette threaded by a flux.

Two limits test this. At $k_z=0$ the electron has the same amplitude at all heights and cannot detect a climb. At $k_zb=2\pi$ the loop phase is a full turn, which has no effect on a lattice. Equation~\eqref{result} vanishes in both cases.

The $k_z$ here is the full crystal wavevector. For a band minimum at $K_0$, the phase is $(K_0+q_z)b$, not $q_zb$, where $q_z$ is measured from the minimum. A minimum with $K_0b=\pi$ thus carries half a flux quantum even at the band bottom.

\section{From the lattice to a wave equation}

Away from the core, define the local phase $\vartheta=k_zb\phi/2\pi$. The sum in \eqref{hop} is $e^{-i\vartheta_i}\sum_j e^{i\vartheta_j}g_j$. For a slowly varying function $h$, Taylor expansion cancels the odd terms between opposite neighbours and gives $\sum_jh_j\simeq4h+b^2\nabla^2h$. With $h=e^{i\vartheta}g$,
\[
e^{-i\vartheta}(4+b^2\nabla^2)e^{i\vartheta}g
=4g+b^2(\nabla+i\nabla\vartheta)^2g .
\]
Setting $tb^2=\hbar^2/2m$ and removing the energy that does not depend on transverse motion, we obtain
\begin{equation}
-(\nabla+i\mathbf A)^2g=k_\perp^2g,\qquad
\mathbf A=\frac{\alpha}{r}\hat{\boldsymbol\phi},\qquad
\alpha=\frac{k_zb}{2\pi}.
\label{wave}
\end{equation}
This requires $k_\perp b\ll1$. The vector $\mathbf A$ has no curl outside the core, but its circulation is $2\pi\alpha=k_zb$: this is the Aharonov--Bohm problem, without a real magnetic field.

For $g=u_l(r)e^{il\phi}$, the angular derivative is $i(l+\alpha)$, hence
\begin{equation}
u_l''+\frac{u_l'}{r}+\left[k_\perp^2-\frac{(l+\alpha)^2}{r^2}\right]u_l=0.
\label{radial}
\end{equation}
Changing $\alpha$ by an integer relabels $l$. We may therefore take $0<\alpha<1$ and extend the answer periodically.

The opposite material limit is instructive. An electron indifferent to the lattice obeys the ordinary Laplacian at fixed laboratory height. Its centrifugal term is $l^2/r^2$, and it sees no flux. In a band description, shear makes the effective mass depend on strain. To first order in $b$ this adds a term proportional to $k_zk_\phi/r$, the same form as the linear term $2l\alpha/r^2$ in \eqref{radial}. It can multiply the coupling by a factor $1+s$. The assumed hopping has $s=0$, while the free electron has $s=-1$. A real band needs its own value of $s$.

\section{An ideal line: one pair of waves matters}

Write $k$ for $k_\perp$. The solutions of \eqref{radial} are Bessel functions of order $\pm\nu$, with $\nu=|l+\alpha|$. For an ideal line, choose the regular solution $J_\nu(kr)$ in every channel. At large $r$,
\[
J_\nu(kr)\simeq\sqrt{\frac{2}{\pi kr}}
\cos\left(kr-\frac{\pi\nu}{2}-\frac{\pi}{4}\right).
\]
Without flux the order is $|l|$, so the phase shift is
\begin{equation}
\delta_l=\frac{\pi}{2}(|l|-|l+\alpha|)=
\begin{cases}-\pi\alpha/2,&l\ge0,\\+\pi\alpha/2,&l\le-1.\end{cases}
\label{phases}
\end{equation}

To turn phases into a transport width, expand the incident wave as $e^{ikx}=\sum_l i^{|l|}J_{|l|}(kr)e^{il\phi}$. The outgoing half of each term is $e^{i(kr-\pi/4)}e^{il\phi}/\sqrt{2\pi kr}$, because $i^{|l|}$ cancels $e^{-i\pi|l|/2}$. Scattering multiplies it by $S_l=e^{2i\delta_l}$. The coefficient of $e^{ikr}/\sqrt r$ in the scattered wave is therefore
\begin{equation}
f(\theta)=\frac{e^{-i\pi/4}}{\sqrt{2\pi k}}\sum_l c_le^{il\theta},
\qquad c_l=S_l-1.
\label{amp}
\end{equation}
An elastic deflection by $\theta$ removes the fraction $1-\cos\theta$ of the forward transverse momentum. Orthogonality of the angular waves gives
\begin{align}
\sigma_{\rm tr}&=\int_0^{2\pi}(1-\cos\theta)|f|^2d\theta\nonumber\\
&=\frac1k\left[\sum_l|c_l|^2-\mathrm{Re}\sum_lc_l^*c_{l+1}\right]
=\frac1{2k}\sum_l|c_{l+1}-c_l|^2\nonumber\\
&=\frac2k\sum_l\sin^2(\delta_{l+1}-\delta_l).
\label{pairs}
\end{align}
The last line uses $|e^{2ia}-e^{2ib}|^2=4\sin^2(a-b)$.

For \eqref{phases} the coefficients do not decay with $|l|$, so the separate sums need care. Replace $c_l$ by $c_l\rho^{|l|}$ with $\rho<1$. On the side $l\ge0$, where $c_l=c$, the differences contribute
\[
|c|^2(1-\rho)^2\sum_{l=0}^\infty\rho^{2l}
=|c|^2\frac{1-\rho}{1+\rho}\longrightarrow0
\]
as $\rho\to1$. The negative side vanishes likewise. The pair $l=-1,0$ remains, with phase difference $\pi\alpha$, and
\[
\sigma_{\rm tr}=\frac2k\sin^2\pi\alpha
=\frac2{k_\perp}\sin^2\frac{k_zb}{2}.
\]
This is \eqref{result}. For small phase it becomes $(k_zb)^2/2k_\perp$; at half flux it reaches its maximum, $2/k_\perp$.

\section{The same width by angle and by force}

Away from $\theta=0$ the damped sums are geometric. The sum over $l\ge0$ tends to $1/(1-e^{i\theta})$ and that over $l\le-1$ to its negative. The $-1$ in $c_l$ cancels, leaving
\[
\sum_lc_le^{il\theta}=\frac{-2i\sin\pi\alpha}{1-e^{i\theta}},
\qquad
|f|^2=\frac{\sin^2\pi\alpha}{2\pi k\sin^2(\theta/2)}.
\]
The total cross section diverges at small angle. Multiplication by $1-\cos\theta=2\sin^2(\theta/2)$ leaves the constant $\sin^2(\pi\alpha)/\pi k$, whose integral over $2\pi$ is again \eqref{result}.

Forward scattering interferes with the incident wave, so the force on the line is a useful second definition. Set $\hbar=m=1$ and $\mathbf D=\nabla+i\mathbf A$. The momentum flux
\[
T_{ij}=\mathrm{Re}(D_i\psi)^*D_j\psi
-\tfrac12\delta_{ij}\left(|\mathbf D\psi|^2-k^2|\psi|^2\right)
\]
has zero divergence outside the core: $D_i$ and $D_j$ commute there, and $\mathbf D^2\psi=-k^2\psi$ makes the two gradients cancel. The force can therefore be found on a vanishing circle:
\begin{align*}
F_x+iF_y=-\int_0^{2\pi}\frac{r e^{i\phi}}2
\big[&(D_r\psi+iD_\phi\psi)(D_r\psi^*+iD_\phi\psi^*)\\
&+k^2|\psi|^2\big]d\phi ,
\end{align*}
where $D\psi^*$ means $(D\psi)^*$. The last term vanishes with $r$. A product of neighbouring waves of orders $\nu,\nu'$ scales as $r^{\nu+\nu'-1}$, which also vanishes unless the pair is $l=-1,0$. These two waves are
\[
e^{-i\pi\alpha/2}J_\alpha(kr)
+i e^{i\pi\alpha/2}J_{1-\alpha}(kr)e^{-i\phi}.
\]
The first bracket lowers the second wave to $kJ_{-\alpha}e^{-i\phi}$; the conjugate bracket lowers the first to $kJ_{\alpha-1}$. At small $r$,
\[
J_{-\alpha}(kr)J_{\alpha-1}(kr)\simeq
\frac{2}{kr\,\Gamma(\alpha)\Gamma(1-\alpha)}
=\frac{2\sin\pi\alpha}{\pi kr}.
\]
Including the coefficient $ie^{i\pi\alpha}$ and the angular factor $\pi r$,
\[
F_x+iF_y=-2ik\sin(\pi\alpha)e^{i\pi\alpha}
=k\left[2\sin^2\pi\alpha-i\sin2\pi\alpha\right].
\]
Division by the incident momentum flux $k^2$ gives the longitudinal width \eqref{result} and a transverse width $-\sin(2\pi\alpha)/k$. The latter changes sign with $b$. Equal densities of the two screw senses cancel it on average, which is assumed below.

\section{Generalization: a core of finite size}

Regularity is a physical condition on the core. For $0<\alpha<1/2$ the most sensitive wave is $l=0$, whose centrifugal barrier is weakest. Let the core add a phase $\eta$, so $\delta_0=-\pi\alpha/2+\eta$, and leave the other channels unchanged. Two pairs now contribute:
\begin{align}
\sigma_{\rm tr}&=\frac2k\left[\sin^2(\pi\alpha-\eta)+\sin^2\eta\right]\nonumber\\
&=\frac1k\left[2-\cos(2\pi\alpha-2\eta)-\cos2\eta\right]\nonumber\\
&=\frac2k\left[1-\cos(\pi\alpha)\cos(\pi\alpha-2\eta)\right].
\label{core}
\end{align}
Setting $\eta=0$ recovers the ideal line.

As a transparent core, take a hollow cylinder of radius $r_0$ with no flux inside. For $(kr_0)^2\ll\alpha$ the inner $l=0$ wave is nearly flat. The outer wave near the core is $Ar^\alpha+Br^{-\alpha}$, and zero slope at $r_0$ requires $B=Ar_0^{2\alpha}$. Matching to $J_\alpha+\beta J_{-\alpha}$ gives
\[
\beta=\left(\frac{kr_0}{2}\right)^{2\alpha}
\frac{\Gamma(1-\alpha)}{\Gamma(1+\alpha)}.
\]
At large distance, with $X=kr-\pi/4$, the wave is proportional to
\begin{align*}
&\cos(X-\pi\alpha/2)+\beta\cos(X+\pi\alpha/2)\\
&=(1+\beta)\cos X\cos\frac{\pi\alpha}2
+(1-\beta)\sin X\sin\frac{\pi\alpha}2.
\end{align*}
Comparison with $\cos(X+\delta_0)$ yields
\begin{equation}
\tan\delta_0=-\frac{1-\beta}{1+\beta}\tan\frac{\pi\alpha}{2}.
\label{beta}
\end{equation}
If $\beta\ll1$, the regular solution is recovered. This requires $(kr_0)^{2\alpha}\ll1$, much stronger than $kr_0\ll1$ when $\alpha$ is small. If instead $\beta\simeq1$, then $\delta_0\simeq0$ and $\eta\simeq\pi\alpha/2$, so
\[
\sigma_{\rm tr}\simeq\frac4k\sin^2\frac{\pi\alpha}{2}
\simeq\frac{(k_zb)^2}{4k_\perp}.
\]
This is half the small-flux ideal width. Near half flux, $\cos\pi\alpha\to0$ in \eqref{core}, and the dependence on $\eta$ disappears. This assumes that the $l=-1$ wave, by then equally sensitive, is also little changed, as it is for a small transparent core. On the lattice a full flux quantum has no effect, so for $\alpha>1/2$ the roles of $l=0$ and $l=-1$ are exchanged. The cylinder model shares this symmetry only if, for $\alpha>1/2$, its interior is given one full quantum instead of no flux.

Numerical matching of value and slope in each affected channel, at $kr_0=0.05$, gives 0.500 of the ideal width for $\alpha=0.01$ and 0.998 for $\alpha=0.5$.

The lattice makes a similar choice by itself. Diagonalizing \eqref{hop} on a disc of radius 48 spacings, the lowest transverse level at $\alpha=0.05$ is 1.015 times its zero-flux value. The regular continuum solution predicts 1.065, the squared ratio of the first zeros of $J_\alpha$ and $J_0$. At $\alpha=0.5$ the corresponding numbers are 1.694 and 1.707. Doubling the radius from 24 spacings changed the lattice ratios by 0.002 and 0.013. Thus the small-flux lattice is far from the regular solution at these sizes, while the half-flux lattice is close to it.

\section{From a width to a mobility}

For independent parallel lines of areal density $N$, an electron with transverse speed $v_\perp=\hbar k_\perp/m$ relaxes at
\begin{equation}
\nu=Nv_\perp\sigma_{\rm tr}
=\frac{2N\hbar}{m}\sin^2\frac{k_zb}{2}.
\label{rate}
\end{equation}
The transverse wavevector cancels. In a nondegenerate band centred at $k_z=0$, $k_z$ has a Gaussian distribution of variance $mk_BT/\hbar^2$. Since $2\sin^2(x/2)=1-\cos x$ and a Gaussian of variance $w^2$ has $\langle\cos bk_z\rangle=e^{-b^2w^2/2}$,
\[
\langle\nu\rangle=\frac{N\hbar}{m}
\left[1-\exp\left(-\frac{b^2mk_BT}{2\hbar^2}\right)\right].
\]
At low temperature this is proportional to $T$. The average assumes the ideal line at every $k_z$. For a band centred at $k_z=0$, $\alpha$ falls with the wavevector, so $(k_\perp r_0)^{2\alpha}\to1$ as $T\to0$ and cooling does not restore the regular solution. With the mass and Burgers length of the next section and a transparent core of radius $b/2$, the mean rate is close to half this expression at room temperature and below. A mobility from \eqref{rate} alone would average $1/\nu$, which diverges as $1/k_z^2$ at small $k_z$. A background rate $\nu_0$ is needed. If it is constant, the fractional loss of transverse mobility is $\langle\nu/(\nu_0+\nu)\rangle$, or $\langle\nu\rangle/\nu_0$ when $\nu\ll\nu_0$.

\section{Numbers for a nitride-like layer}

Choose rough values in the regime of n-type GaN: $b=0.52$ nm, $m=0.20$ electron masses, $T=300$ K, $N=10^9$ cm$^{-2}$ and background mobility 500 cm$^2$/Vs. For a representative electron take the root-mean-square thermal components, $k_z=\sqrt{mk_BT}/\hbar=0.2605$ nm$^{-1}$ and $k_\perp=\sqrt2\,k_z=0.3684$ nm$^{-1}$. Then $k_zb=0.1355$, $\alpha=0.0216$, and
\[
\sigma_{\rm tr}=\frac{2\sin^2(0.0677)}{0.3684\ \mathrm{nm}^{-1}}
=0.0249\ \mathrm{nm}.
\]
With $v_\perp=2.13\times10^5$ m/s, \eqref{rate} gives $5.30\times10^7$ s$^{-1}$. The thermal mean is $5.29\times10^7$ s$^{-1}$, against $\nu_0=e/(m\mu_0)=1.76\times10^{13}$ s$^{-1}$, where $\mu_0$ is the background mobility. The loss is
\[
500\times\frac{5.29\times10^7}{1.76\times10^{13}}
=1.5\times10^{-3}\ \mathrm{cm^2/Vs}.
\]
The ideal twist rate can be omitted here. It is itself a rough estimate, because the background free path $v_\perp/\nu_0=12$ nm is shorter than the transverse wavelength of 17 nm, whereas the derivation assumed a free wave around the line. The ratio of the two rates, $3\times10^{-6}$, leaves a wide margin. At half flux and the same $k_\perp$, the width would be 5.43 nm; the small width comes from the small phase. Even then the mobility loss would be only about 0.3 cm$^2$/Vs at this line density.

The ideal core condition also fails. With $r_0=b/2=0.26$ nm, $(k_\perp r_0)^{2\alpha}=0.90$, not a small number. Matching the waves at a transparent core gives 0.0124 nm, half the ideal value. An impenetrable core of the same radius gives 3.1 nm, about 124 times the ideal value. Here the obstacle, rather than the flux, sets the width.

Elastic strain has a similar lesson. A screw along a $\langle100\rangle$ or $\langle110\rangle$ axis of a cubic crystal, or along the $c$ axis of a hexagonal one, has no dilation at first order. A nondegenerate zone-centre band then has no linear energy shift from it, whereas a degenerate band edge can be split by the shear at first order. Along $\langle111\rangle$ in a cubic crystal, elastic anisotropy does give a dilation, of amplitude about $0.07$ to $0.1$ times $b/2\pi r$ for the elastic constants of Si, GaAs or Fe, and a linear shift follows. In a hexagonal nitride with the line along the $c$ axis, the shear-induced piezoelectric polarization circles the line as $1/r$ and has no divergence, hence no bulk charge. Other crystal symmetries can allow such a charge. At second order, however, a horizontal bond directed around the line lengthens by a fraction of about $\frac12(b/2\pi r)^2$. Multiplication by a rough deformation energy $\mathcal D=8$ eV gives a potential whose contribution to \eqref{radial} is $-gu_l/r^2$, with
\[
g=\frac{m\mathcal D}{\hbar^2}\left(\frac b{2\pi}\right)^2\simeq0.14.
\]
This greatly exceeds $\alpha^2$. If repulsive, and if applied outside the same transparent core, it raises the width to 1.3 nm. Its sign and coefficient in a real crystal are not fixed by this estimate.

Line charge can also outweigh the twist. For a fraction $p$ of one electron charge per length $b$, screened with inverse length $\kappa$, the transverse potential has Fourier transform
\[
V(q)=\frac{pe^2}{\epsilon b(q^2+\kappa^2)},
\qquad q=2k_\perp\sin\frac\theta2 .
\]
First-order scattering has $|f|^2=m^2|V(q)|^2/(2\pi\hbar^4k_\perp)$. For carrier density $10^{17}$ cm$^{-3}$ and relative permittivity 9, the screening length is 11.3 nm. Integrating $(1-\cos\theta)|f|^2$ shows that a charge spread evenly along the line matches the ideal twist width at $p=0.18$ percent. The phase acquired on a straight path through the line is then 0.28 rad, so the first-order estimate is reasonable for such a smooth line. It should not be extrapolated to a strongly charged one. Nor does it describe real charges at this filling: they sit $b/p\simeq290$ nm apart, much farther than the screening length, and scatter separately. Their total width is then larger, by a factor of order ten, so even fewer charges suffice to match the twist.

These inputs resemble GaN grown on a foreign substrate, where threading densities of rough order $10^8$ to $10^{10}$ cm$^{-2}$ occur, though pure screws are a fraction of them. The assumption most readily broken is a neutral, featureless core: the estimates above move the width by factors from one half to more than a hundred. A strain-dependent mass matters too: at this small phase, halving the linear coupling leaves one quarter of the width for a transparent core. For an ideal line the same holds only if the term quadratic in $\alpha$ also falls to one quarter. Three other corrections are small. A mass along the line 10 percent heavier raises the thermal mean rate by 10 percent. The carrier density is 4 percent of the effective band density of states, so Maxwell statistics are adequate, and the correction to transverse parabolicity is of order $(k_\perp b)^2/12=0.003$ in the model lattice; a two-band estimate for GaN, $(1-0.2)^2k_BT/E_g$ with $E_g=3.4$ eV, gives a comparable $0.005$. If all screws had one sense, ideal lines would deflect the representative electron sideways at a rate $4\times10^{-5}$ of $\nu_0$, about 15 times its relaxation rate from the twist. The deflection has opposite signs for $k_z$ and $-k_z$, so its thermal average vanishes.

For this layer, a mobility calculation should model core charge and core potential before adding the flux rate. Equation~\eqref{result} becomes a useful leading estimate when $k_zb$ is near $\pi$, hopping follows the lattice, and other core and strain potentials are weak. A zone-boundary minimum can supply the phase, but its linear response to shear must then be examined separately.
